**Three-photon cut of the photon self-energy below the pair threshold**

For 0 < s ≪ 4m², leading-order QED gives Im Π(s) = C α⁴ s⁴/m⁸ with C = 17/(11664000 π³), where s is the squared four-momentum of the virtual photon, m the electron mass and α the fine-structure constant. The program asserts that the Euler–Heisenberg Lagrangian agrees with a proper-time integral in weak fields, and that the helicity formulas agree with amplitudes built from field tensors at random momenta. It compares the exact coefficient with a direct momentum-space quadrature of the cut; the two values are 4.700584e-08 and 4.700598e-08. Further assertions cover the normalization from the electron–positron cut, the sign of a reversed electron loop, and the nonlinear correction to a static field. A model density starting as s⁴ is used to test the logarithm in the fourth derivative of Π and the r⁻⁸ tail of the relative potential correction. The output shows the leading three-photon tail, without higher terms in s/m², overtaking the Uehling term at about 20.6 reduced Compton lengths, or 8.0 pm, where each is about 1.3e-23 of the Coulomb potential. For a unit static charge, the nonlinear correction at that distance is much larger in magnitude, about −6.1e-15.

## Verification by program

```python
"""Three-photon cut of the photon self-energy in QED, far below pair threshold.

Result under test, for 0 < s << 4 m^2:
    Im Pi(s) = C alpha^4 s^4 / m^8,   C = 17 / (11664000 pi^3)
s: squared four-momentum of the virtual photon; m: electron mass;
alpha = e^2/(4 pi); hbar = c = 1; metric (+,-,-,-).
The propagator is proportional to 1/(q^2 [1 + Pi(q^2)]), Pi(0) = 0.
Unless alpha appears explicitly, functions use alpha = m = 1.
"""
from itertools import product
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

metric = np.array([1.0, -1.0, -1.0, -1.0])
metric_pair = np.outer(metric, metric)
rng = np.random.default_rng(7)


# ---------- Euler-Heisenberg Lagrangian and the three-photon current ----------
def quartic_lagrangian(F):
    """Covariant Euler-Heisenberg term for field tensors F[n, mu, nu]."""
    scalar = (F * F * metric_pair).sum(axis=(1, 2))
    pseudo = 4 * (F[:, 0, 1] * F[:, 2, 3] - F[:, 0, 2] * F[:, 1, 3]
                  + F[:, 0, 3] * F[:, 1, 2])
    return (scalar**2 + 1.75 * pseudo**2) / 90


def wedge(k, e):
    outer = k[:, :, None] * e[:, None, :]
    return outer - outer.transpose(0, 2, 1)


def circular_polarization(k, helicity):
    direction = k[:, 1:] / k[:, :1]
    first = np.cross(direction, np.array([0.3, 0.5, 0.8]))
    first /= np.linalg.norm(first, axis=1)[:, None]
    second = np.cross(direction, first)
    e = np.zeros(k.shape, dtype=complex)
    e[:, 1:] = (first + 1j * helicity * second) / np.sqrt(2)
    return e


def current_squared(momenta, helicities):
    """-g_{mu nu} J^mu J^nu* from the mixed part of the quartic Lagrangian."""
    fields = [wedge(k, circular_polarization(k, h))
              for k, h in zip(momenta, helicities)]
    q = sum(momenta)
    total = np.zeros(len(q))
    for mu in range(4):
        unit = np.zeros_like(q)
        unit[:, mu] = 1.0
        virtual = wedge(q, unit)
        amplitude = 0
        for signs in product([1, -1], repeat=3):
            F = virtual + sum(c * f for c, f in zip(signs, fields))
            amplitude = amplitude + np.prod(signs) * quartic_lagrangian(F) / 8
        total -= metric[mu] * abs(amplitude)**2
    return total


# The Landau-level sum of one plane, both spins, equals coth
x_level = 0.3
level_sum = sum(np.exp(-x_level * (2 * n + 1 + spin))
                for n in range(200) for spin in (-1, 1))
assert abs(level_sum * np.tanh(x_level) - 1) < 1e-12

# Proper-time integral in weak Euclidean fields against the quartic Lagrangian
mp.mp.dps = 40
b1, b2 = mp.mpf("0.02"), mp.mpf("0.03")      # e times field, in m^2


def proper_time_integrand(T):
    x, y = b1 * T, b2 * T
    bracket = x * mp.coth(x) * y * mp.coth(y) - 1 - (x**2 + y**2) / 3
    return -mp.exp(-T) * bracket / (8 * mp.pi**2 * T**3)


proper_time = float(mp.quad(proper_time_integrand,
                            [mp.mpf("0.0001"), 1, 5, 20, 70],
                            method="gauss-legendre"))
F_test = np.zeros((1, 4, 4), dtype=complex)
F_test[0, 1, 2], F_test[0, 2, 1] = float(b1), -float(b1)
F_test[0, 3, 0], F_test[0, 0, 3] = 1j * float(b2), -1j * float(b2)
weak_field = quartic_lagrangian(F_test)[0].real / (16 * np.pi**2)
# next order in the field is relatively of order b^2, about 1e-3
assert abs(proper_time / weak_field - 1) < 5e-3

# Helicity formulas at random momenta, not in the rest frame
K = 2 / 45
random_momenta = []
for _ in range(3):
    vector = rng.normal(size=(6, 3))
    random_momenta.append(np.column_stack([np.linalg.norm(vector, axis=1), vector]))


def invariant(a, b):
    return 2 * (a * b * metric).sum(axis=1)


k1, k2, k3 = random_momenta
z, y, x = invariant(k1, k2), invariant(k1, k3), invariant(k2, k3)
s_random = x + y + z
equal_formula = 9 / 4 * K**2 * (sum(v**2 * (s_random - v)**2 for v in (x, y, z))
                                + 2 * (x**2 * y**2 + y**2 * z**2 + x**2 * z**2))
mixed_formula = 121 / 4 * K**2 * z**2 * (s_random - z)**2
assert np.allclose(current_squared(random_momenta, (1, 1, 1)), equal_formula, rtol=1e-8)
assert np.allclose(current_squared(random_momenta, (1, 1, -1)), mixed_formula, rtol=1e-8)

# ---------- exact coefficient from the triangle integral ----------
X, Y = sp.symbols("X Y", positive=True)
Z = 1 - X - Y
one_pair = sum(v**2 * (1 - v)**2 for v in (X, Y, Z))
two_pairs = X**2 * Y**2 + Y**2 * Z**2 + X**2 * Z**2


def triangle(expression):
    inner = sp.integrate(sp.expand(expression), (Y, 0, 1 - X))
    return sp.integrate(sp.expand(inner), (X, 0, 1))


triangle_value = triangle(65 * one_pair + 9 * two_pairs)
rational_part = sp.Rational(2, 45)**2 * triangle_value / (36 * 128)
C = float(rational_part) / np.pi**3
assert rational_part == sp.Rational(17, 11664000)


# ---------- the cut by direct momentum-space quadrature ----------
def three_photon_cut(energy, points=60):
    """Im Pi and its equal-helicity part; variables: energy and angle."""
    node, weight = np.polynomial.legendre.leggauss(points)
    node, weight = (node + 1) / 2, weight / 2
    a, b = [v.ravel() for v in np.meshgrid(node, node, indexing="ij")]
    w = np.outer(weight, weight).ravel()
    w1 = energy * (1 - a**2) / 2
    cosine = -1 + 2 * b**2
    w = w * energy * a * 4 * b
    D = energy - w1 * (1 - cosine)
    w2 = energy * (energy - 2 * w1) / (2 * D)
    sine = np.sqrt(1 - cosine**2)
    zero = np.zeros_like(a)
    p1 = np.column_stack([w1, zero, zero, w1])
    p2 = np.column_stack([w2, w2 * sine, zero, w2 * cosine])
    p3 = np.array([energy, 0, 0, 0]) - p1 - p2
    measure = w * w1 * w2 / (32 * np.pi**3 * D)
    total = equal = 0.0
    for h in product([1, -1], repeat=3):
        part = (measure * current_squared([p1, p2, p3], h)).sum()
        part /= 6 * 6 * energy**2            # 3! identical photons, and 6 s
        total += part
        if abs(sum(h)) == 3:
            equal += part
    return total, equal


cut_numeric, equal_numeric = three_photon_cut(1.0)
cut_low, _ = three_photon_cut(0.3)
# quadrature error comes from the collinear corner of phase space
assert abs(cut_numeric / C - 1) < 3e-4
assert abs(cut_low / (C * 0.3**8) - 1) < 3e-4

# ---------- normalization from the pair cut, and loop reversal ----------
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
gamma = [np.kron(pauli[2], np.eye(2))] + [np.kron(1j * pauli[1], p) for p in pauli]


def slash(p):
    return sum(metric[i] * p[i] * gamma[i] for i in range(4))


def pair_imag(s):
    """One-loop Im Pi / alpha above the pair threshold."""
    return (1 + 2 / s) * np.sqrt(1 - 4 / s) / 3


s_pair = 7.0
speed = np.sqrt(1 - 4 / s_pair)
half = np.sqrt(s_pair) / 2
electron = slash([half, 0, 0, half * speed]) + np.eye(4)
positron = slash([half, 0, 0, -half * speed]) - np.eye(4)
pair_trace = -sum(metric[i] * np.trace(electron @ gamma[i] @ positron @ gamma[i])
                  for i in range(4)).real
pair_cut = 4 * np.pi * pair_trace * speed / (8 * np.pi) / (6 * s_pair)
loop_imag = quad(lambda v: -2 / np.pi * v * (1 - v)
                 * np.log(complex(1 - v * (1 - v) * s_pair, -1e-14)).imag,
                 0, 1, points=[(1 - speed) / 2, (1 + speed) / 2])[0]
assert abs(pair_cut / loop_imag - 1) < 1e-7
assert abs(pair_imag(s_pair) / loop_imag - 1) < 1e-7


def loop_trace(vertices, momenta):
    matrix = np.eye(4)
    for v, p in zip(vertices, momenta):
        matrix = matrix @ gamma[v] @ (slash(p) + np.eye(4))
    return np.trace(matrix)


for vertices in ([0, 1, 1], [0, 2, 3], [0, 1, 1, 0], [1, 2, 2, 1]):
    p_loop = rng.normal(size=(len(vertices), 4))
    forward = loop_trace(vertices, p_loop)
    backward = loop_trace([vertices[0]] + vertices[:0:-1], -p_loop[::-1])
    assert abs(forward) > 1e-6
    assert abs(backward - (-1)**len(vertices) * forward) < 1e-10 * (1 + abs(forward))


# ---------- consequences of a density starting as s^4 ----------
def model_density(s):
    return s**4 / (1 + s)**5


def dispersion_derivative(order, Q2):
    """Derivative of Pi with respect to q^2 at q^2 = -Q2."""
    def integrand(t):
        s = np.exp(t)
        return s * model_density(s) / (s + Q2)**(order + 1)
    edges = [-32, np.log(Q2) - 3, np.log(Q2) + 3, -4, 4, 25]
    value = sum(quad(integrand, lo, hi, limit=200, epsabs=1e-11)[0]
                for lo, hi in zip(edges[:-1], edges[1:]))
    return float(sp.factorial(order)) * value / np.pi


growth4 = dispersion_derivative(4, 1e-7) - dispersion_derivative(4, 1e-6)
growth3 = dispersion_derivative(3, 1e-7) - dispersion_derivative(3, 1e-6)
assert abs(growth4 / (24 / np.pi * np.log(10)) - 1) < 1e-3
assert abs(growth3) < 1e-3

tail_rational = 2 * sp.factorial(7) * rational_part
tail_coefficient = float(tail_rational) / np.pi**4
r_far = 1000.0
model_tail = quad(lambda u: 2 / (np.pi * u) * model_density((u / r_far)**2)
                  * np.exp(-u), 0, 80, epsabs=0, epsrel=1e-9, limit=200)[0]
# the model's own correction is 5*72/r^2, about 4e-4
assert abs(model_tail * C / (tail_coefficient / r_far**8) - 1) < 1e-3

# Nonlinear correction of a static charge: solve E + 4 kappa E^3 = 1/r^2
kappa = 1e-4


def field_change(u):
    return brentq(lambda g: g + 4 * kappa * u**4 * g**3 - 1, 0, 1.1, xtol=1e-14) - 1


nonlinear_numeric = quad(field_change, 0, 1, epsabs=1e-12)[0]
assert abs(nonlinear_numeric / (-4 * kappa / 5) - 1) < 5e-3

# ---------- worked example ----------
alpha = const.fine_structure
compton = const.hbar / (const.m_e * const.c)
bohr = const.physical_constants["Bohr radius"][0]
mass_keV = const.m_e * const.c**2 / const.e / 1e3


def uehling(r):
    """Relative Uehling correction to the Coulomb potential; r in 1/m."""
    def integrand(u):
        t = 1 + u * u
        return (2 * u / t * np.sqrt(1 - 1 / t**2) * (1 + 0.5 / t**2)
                * np.exp(-2 * r * u * u))
    value = quad(integrand, 0, 8 / np.sqrt(r), epsabs=0, epsrel=1e-9)[0]
    return 2 * alpha / (3 * np.pi) * value * np.exp(-2 * r)


def photon_tail(r):
    return tail_coefficient * alpha**4 / r**8


def nonlinear(r):
    displacement_squared = alpha / (4 * np.pi * r**4)     # unit charge
    return -4 * K * alpha**2 * displacement_squared / 5


assert abs(nonlinear(3.0) / (-2 * alpha**3 / (225 * np.pi * 3.0**4)) - 1) < 1e-12
crossing = brentq(lambda r: np.log(uehling(r) / photon_tail(r)), 10, 40)
assert uehling(crossing - 2) > photon_tail(crossing - 2)
assert uehling(crossing + 2) < photon_tail(crossing + 2)
mean_s = (quad(lambda u: u**9 * np.exp(-u), 0, 100)[0]
          / quad(lambda u: u**7 * np.exp(-u), 0, 100)[0] / crossing**2)

print(f"fine-structure constant alpha = {alpha:.9f} (dimensionless)")
print(f"electron rest energy m = {mass_keV:.3f} keV")
print(f"reduced Compton length 1/m = {compton * 1e12:.6f} pm")
print(f"proper-time / quartic Lagrangian, weak field = {proper_time / weak_field:.6f}")
print(f"triangle integral of summed |J|^2/K^2 = {triangle_value} s^6")
print(f"C times pi^3 = {rational_part}")
print(f"C from closed formula = {C:.6e}")
print(f"C from momentum-space quadrature = {cut_numeric:.6e}")
print(f"C alpha^4 = {C * alpha**4:.4e}")
print(f"share of equal helicities (+++ and ---) = {100 * equal_numeric / cut_numeric:.2f} %")
print(f"share of mixed helicities = {100 * (1 - equal_numeric / cut_numeric):.2f} %")
for root_s in (0.1, 0.3, 0.5):
    print(f"sqrt(s) = {root_s:.1f} m: leading three-photon Im Pi = "
          f"{C * alpha**4 * root_s**8:.3e}")
print(f"s = {s_pair:.0f} m^2: one-loop pair Im Pi = {alpha * pair_imag(s_pair):.4e}")
print(f"model: growth of 4th derivative per decade of Q^2 = {growth4:.4f}")
print(f"model: 24 ln(10)/pi = {24 * np.log(10) / np.pi:.4f}")
print(f"model: growth of 3rd derivative per decade of Q^2 = {growth3:.2e}")
print(f"tail coefficient times pi^4 = {tail_rational}")
print(f"tail coefficient = {tail_coefficient:.5e}")
print("relative corrections dV/V, unit charge: r m, Uehling, leading three-photon, nonlinear")
for r in (10.0, 15.0, 20.0, 25.0, 30.0, 50.0):
    print(f"  {r:4.0f}  {uehling(r):.3e}  {photon_tail(r):.3e}  {nonlinear(r):.3e}")
print(f"crossing radius, leading three-photon = Uehling: {crossing:.3f} /m")
print(f"crossing radius = {crossing * compton / bohr:.4f} bohr")
print(f"crossing radius = {crossing * compton * 1e12:.3f} pm")
print(f"dV/V of each at the crossing = {photon_tail(crossing):.3e}")
print(f"nonlinear dV/V at the crossing = {nonlinear(crossing):.3e}")
print(f"mean s in the tail integral at the crossing = {mean_s:.4f} m^2")
print("all tests passed")
```

Printed output:

```
fine-structure constant alpha = 0.007297353 (dimensionless)
electron rest energy m = 510.999 keV
reduced Compton length 1/m = 0.386159 pm
proper-time / quartic Lagrangian, weak field = 0.999419
triangle integral of summed |J|^2/K^2 = 17/5 s^6
C times pi^3 = 17/11664000
C from closed formula = 4.700584e-08
C from momentum-space quadrature = 4.700598e-08
C alpha^4 = 1.3329e-16
share of equal helicities (+++ and ---) = 11.03 %
share of mixed helicities = 88.97 %
sqrt(s) = 0.1 m: leading three-photon Im Pi = 1.333e-24
sqrt(s) = 0.3 m: leading three-photon Im Pi = 8.745e-21
sqrt(s) = 0.5 m: leading three-photon Im Pi = 5.207e-19
s = 7 m^2: one-loop pair Im Pi = 2.0474e-03
model: growth of 4th derivative per decade of Q^2 = 17.5886
model: 24 ln(10)/pi = 17.5905
model: growth of 3rd derivative per decade of Q^2 = 7.15e-05
tail coefficient times pi^4 = 119/8100
tail coefficient = 1.50821e-04
relative corrections dV/V, unit charge: r m, Uehling, leading three-photon, nonlinear
    10  5.719e-14  4.277e-21  -1.099e-13
    15  1.484e-18  1.669e-22  -2.172e-14
    20  4.492e-23  1.671e-23  -6.872e-15
    25  1.483e-27  2.803e-24  -2.815e-15
    30  5.178e-32  6.519e-25  -1.357e-15
    50  1.046e-49  1.095e-26  -1.759e-16
crossing radius, leading three-photon = Uehling: 20.590 /m
crossing radius = 0.1503 bohr
crossing radius = 7.951 pm
dV/V of each at the crossing = 1.324e-23
nonlinear dV/V at the crossing = -6.117e-15
mean s in the tail integral at the crossing = 0.1698 m^2
all tests passed
```
